# Fourier Iteration for Periodic Composite Polarization: Permittivity Contrast and Convergence: verification in Python

```python
"""Moulinec-Suquet iteration for the polarization of a periodic composite.

Result under test: E_new = E0 - P[(eps - eps_ref) E]/eps_ref, where P projects
on zero-mean gradient fields, has the worst-case error factor
(kappa - 1)/(kappa + 1) at eps_ref = (eps_m + eps_i)/2.
eps_m, eps_i : relative permittivity of matrix and filler; kappa = eps_i/eps_m
eps_ref      : reference permittivity;  fraction : filler area fraction
residual     : P(eps E), zero for the solution;  lengths are in lattice periods
Fields are in units of the mean field E0, which points along x.
"""
import math
import numpy as np
from scipy import fft, constants as const
from scipy.special import comb

rng = np.random.default_rng(7)


def rms(field):
    return math.sqrt(np.sum(field**2) / field[0].size)


def make_projector(n):
    """Projector on zero-mean gradients for an odd n by n grid."""
    kx = fft.fftfreq(n, 1 / n)[:, None]
    ky = fft.rfftfreq(n, 1 / n)[None, :]
    k = np.hypot(kx, ky)
    k[0, 0] = 1.0
    ux, uy = kx / k, ky / k

    def project(field):
        h = fft.rfft2(field, axes=(-2, -1))
        along = ux * h[0] + uy * h[1]
        return fft.irfft2(np.stack((ux * along, uy * along)),
                          s=(n, n), axes=(-2, -1))
    return project


def uniform_field(n):
    field = np.zeros((2, n, n))
    field[0] = 1.0
    return field


def disc(n, radius):
    x = (np.arange(n) + 0.5) / n - 0.5
    return x[:, None]**2 + x[None, :]**2 < radius**2


def iterate(eps, eps_ref, project, drop=0.0, max_steps=5000):
    """Uniform start; stop when the residual has fallen by the factor drop."""
    E = uniform_field(len(eps))
    flux, energy, residual = [], [], []
    for step in range(max_steps + 1):
        D = eps * E
        r = project(D)
        flux.append(D[0].mean())
        energy.append((E * D).sum(axis=0).mean())
        residual.append(rms(r))
        if residual[-1] <= drop * residual[0] or step == max_steps:
            break
        E = E - r / eps_ref
    return E, np.array(flux), np.array(energy), np.array(residual)


def error_growth(eps, eps_ref, project, steps):
    """Norm ratio history of a random gradient error."""
    d = project(rng.standard_normal((2,) + eps.shape))
    norms = [rms(d)]
    for _ in range(steps):
        d = d - project(eps * d) / eps_ref
        norms.append(rms(d))
    return np.array(norms) / norms[0]


# Continuum solution for a square array of circular fibres by multipoles.
m = np.arange(-300, 301)
sites = (m[:, None] + 1j * m[None, :]).ravel()
sites = sites[sites != 0]
lattice_sum = {p: (float(np.sum(sites**(-float(p))).real) if p % 4 == 0 else 0.0)
               for p in range(2, 31, 2)}
lattice_sum[2] = math.pi   # value for a prescribed mean field


def coupling(radius, lmax=15):
    orders = np.arange(1, lmax + 1, 2)
    G = np.array([[comb(a + b - 1, a) * radius**(a + b) * lattice_sum[int(a + b)]
                   for b in orders] for a in orders])
    return orders, G


def multipole(ratio, radius, lmax=15):
    """Effective permittivity over eps_m, and the matrix field on the x axis."""
    orders, G = coupling(radius, lmax)
    T = (1 + ratio) / (1 - ratio)
    rhs = np.zeros(len(orders))
    rhs[0] = -radius
    beta = np.linalg.solve(T * np.eye(len(orders)) + G, rhs)

    def axis_field(x):
        return -sum(l * b * (T * x**(l - 1.0) * radius**(-float(l))
                             - radius**float(l) * x**(-l - 1.0))
                    for l, b in zip(orders, beta))
    return 1 + 2 * math.pi * radius * beta[0], axis_field


# Rough typical inputs: polymer film with aligned oxide fibres.
eps_m, eps_i, fraction = 3.0, 60.0, 0.30
period_nm, field_MVcm, frequency, temperature = 200.0, 0.2, 1.0e4, 300.0
contrast = eps_i - eps_m
kappa = eps_i / eps_m
radius = math.sqrt(fraction / math.pi)
eps_ref = 0.5 * (eps_m + eps_i)
rho = (kappa - 1) / (kappa + 1)
print(f"matrix, filler permittivity: {eps_m:.1f}, {eps_i:.1f}; contrast {kappa:.1f}")
print(f"filler fraction {fraction:.2f}, period {period_nm:.0f} nm, "
      f"fibre diameter {2*radius*period_nm:.1f} nm")
print(f"mean field {field_MVcm:.2f} MV/cm, {frequency/1e3:.0f} kHz, {temperature:.0f} K")
print(f"optimal reference permittivity {eps_ref:.2f}, worst-case factor {rho:.4f}")

# Dense spectrum on a small grid against the FFT iteration.
n = 15
project = make_projector(n)
chi = disc(n, radius)
eps = np.where(chi, eps_i, eps_m)
P = np.array([project(v.reshape(2, n, n)).ravel() for v in np.eye(2 * n * n)])
A = P @ (np.tile(eps.ravel(), 2)[:, None] * P)
lam, V = np.linalg.eigh(0.5 * (A + A.T))
keep = lam > 0.5 * eps_m
lam, V = lam[keep], V[:, keep]
assert len(lam) == n * n - 1
assert lam[0] > eps_m - 1e-8 and lam[-1] < eps_i + 1e-8
assert abs(lam[0] - eps_m) < 1e-8
source = V.T @ (eps * uniform_field(n)).ravel()
E_exact = uniform_field(n) - (V @ (source / lam)).reshape(2, n, n)
q = 1 - lam / eps_ref
for steps in (1, 5, 40):
    E, flux, energy, residual = iterate(eps, eps_ref, project, max_steps=steps)
    error = rms(E - E_exact)
    predicted = math.sqrt(np.sum((source / lam)**2 * q**(2 * steps))) / n
    assert abs(error / predicted - 1) < 1e-6
    assert error <= residual[-1] / eps_m
    eps_grid = (eps * E_exact)[0].mean()
    excess = energy[-1] - eps_grid
    assert -1e-10 < excess <= residual[-1]**2 / eps_m + 1e-10
excited = source**2 > 1e-12 * np.sum(source**2)
rate_excited = np.max(np.abs(q[excited]))
growth = error_growth(eps, eps_ref, project, 200)
rate_random = growth[-1] / growth[-2]
assert abs(rate_random - rho) < 1e-3
print(f"{n}x{n} grid: nonzero eigenvalues of A from {lam[0]:.4f} to {lam[-1]:.4f}")
print(f"  late factor, random start {rate_random:.4f}; "
      f"slowest mode of uniform start {rate_excited:.4f}")

# The original form of the iteration is the same map as the residual form.
E = uniform_field(n)
for _ in range(10):
    E = uniform_field(n) - project((eps - eps_ref) * E) / eps_ref
assert np.allclose(E, iterate(eps, eps_ref, project, max_steps=10)[0], atol=1e-10)

# Stability threshold and the tempting choice eps_ref = eps_m.
stable = error_growth(eps, 0.51 * lam[-1], project, 600)[-1]
unstable = error_growth(eps, 0.49 * lam[-1], project, 600)[-1]
assert stable < 1e-3 and unstable > 1e3
bad = iterate(eps, eps_m, project, max_steps=10)[3]
assert bad[-1] > 1e3 * bad[0]
print(f"  error ratio after 600 steps: {stable:.1e} at 0.51 lambda_max, "
      f"{unstable:.1e} at 0.49 lambda_max")
print(f"  reference = matrix: residual ratio after 10 steps {bad[-1]/bad[0]:.1e}")

# Laminate normal to the field: one excited mode and the harmonic mean.
n = 45
project = make_projector(n)
layer = np.zeros((n, n), bool)
layer[:9] = True
f_layer = layer.mean()
eps = np.where(layer, eps_i, eps_m)
E, flux, energy, residual = iterate(eps, eps_ref, project, drop=1e-10)
q_layer = 1 - (eps_m + contrast * (1 - f_layer)) / eps_ref
harmonic = 1 / (f_layer / eps_i + (1 - f_layer) / eps_m)
assert abs(residual[4] / residual[3] - abs(q_layer)) < 1e-7
assert abs(flux[-1] - harmonic) < 1e-6
print(f"laminate, filler {f_layer:.2f}: permittivity {flux[-1]:.5f}, "
      f"harmonic mean {harmonic:.5f}, factor {residual[4]/residual[3]:.4f}")

# Contrast scan for the fibre array.
chi = disc(n, radius)
drop = 1e-6
print(f"steps for a drop of {drop:.0e} on the {n}x{n} fibre grid:")
for ratio in (2, 5, 20, 100, 300):
    eps = np.where(chi, ratio * eps_m, eps_m)
    ref = 0.5 * eps_m * (1 + ratio)
    factor = (ratio - 1) / (ratio + 1)
    bound = math.ceil(math.log(drop) / math.log(factor))
    norms = error_growth(eps, ref, project, bound)
    assert norms[-1] <= drop * (1 + 1e-6)
    steps_random = int(np.argmax(norms <= drop * (1 + 1e-6)))
    E, flux, energy, residual = iterate(eps, ref, project, drop=drop)
    steps_uniform = len(residual) - 1
    assert 0.9 * bound - 1 <= steps_random <= bound
    assert steps_uniform <= bound
    half = (len(flux) - 1) // 2
    assert np.allclose(energy[:half + 1], flux[:2 * half + 1:2], rtol=1e-9)
    print(f"  contrast {ratio:3d}: factor {factor:.4f}, bound {bound}, "
          f"random error {steps_random}, uniform residual {steps_uniform}")

# Continuum reference and its modes.
ratio_eff, axis_field = multipole(kappa, radius)
eps_eff = eps_m * ratio_eff
assert abs(ratio_eff * multipole(1 / kappa, radius)[0] - 1) < 1e-9
peak = axis_field(radius)
assert abs(multipole(kappa, radius, 11)[1](radius) / peak - 1) < 1e-3
orders, G = coupling(radius)
scale = np.sqrt(orders)
g, U = np.linalg.eigh(G * scale[:, None] / scale[None, :])
s = 0.5 * (1 - g)
weight = s * U[0]**2
weight /= weight.sum()
q_cont = 1 - (eps_m + contrast * s) / eps_ref
first_cont = math.sqrt(np.sum(weight * q_cont**2))
main = int(np.argmax(weight))
print(f"continuum: effective permittivity {eps_eff:.4f}; main mode "
      f"lambda {eps_m+contrast*s[main]:.3f}, weight {weight[main]:.3f}")
print(f"  first-step residual factor in the continuum {first_cont:.4f}")

# FFT solution on refined grids against the continuum.
first_gap = []
for n in (45, 135, 225):
    project = make_projector(n)
    chi = disc(n, radius)
    eps = np.where(chi, eps_i, eps_m)
    E, flux, energy, residual = iterate(eps, eps_ref, project, drop=1e-6)
    first = residual[1] / residual[0]
    late = math.sqrt(residual[-1] / residual[-3])
    grid_error = energy[-1] / eps_eff - 1
    # Staircase interfaces give an error of first order in the pixel size.
    assert abs(grid_error) < 4 / n
    assert first < late <= rho + 1e-9 and first < 0.5 * rho
    first_gap.append(abs(first - first_cont))
    print(f"  grid {n}: fraction {chi.mean():.4f}, permittivity {energy[-1]:.4f}, "
          f"error {100*grid_error:+.2f} %")
    print(f"    steps {len(residual)-1}, first factor {first:.4f}, late factor "
          f"{late:.4f}, iteration error < {residual[-1]**2/eps_m:.1e}")
assert first_gap[-1] < first_gap[0]
x = (np.arange(n) + 0.5) / n - 0.5
nodes = np.where((x > 0.38) & (x < 0.46))[0]
fft_axis = E[0][nodes, n // 2].mean()
multipole_axis = np.mean([axis_field(v) for v in x[nodes]])
assert abs(fft_axis / multipole_axis - 1) < 0.05
filler_field = (eps_eff - eps_m) / (fraction * contrast)
assert abs(E[0][chi].mean() / filler_field - 1) < 0.10
print(f"  axis field in the gap / mean field: FFT {fft_axis:.4f}, "
      f"multipole {multipole_axis:.4f}")

# Physical results for the film.
E0 = field_MVcm * 1e8
D_film = const.epsilon_0 * eps_eff * E0 * 100
P_film = const.epsilon_0 * (eps_eff - 1) * E0 * 100
E_peak = peak * E0
E_fill = filler_field * E0
print(f"displacement {D_film:.4f} uC/cm2, polarization {P_film:.4f} uC/cm2")
print(f"peak polymer field {E_peak/1e8:.4f} MV/cm, "
      f"mean filler field {E_fill/1e8:.4f} MV/cm")

# Sizes of neglected effects; all material inputs here are rough.
breakdown, eps_optical, sigma_poly, sigma_fill = 5.0, 2.2, 1e-17, 1e-11
barrier_eV, saturation, modulus_GPa = 1.0, 1.0, 2.0
shell_nm, eps_shell = 2.0, 6.0
omega = 2 * math.pi * frequency
lowering = math.sqrt(const.e * E_peak / (math.pi * const.epsilon_0 * eps_optical))
boost = math.exp(lowering * const.e / (const.k * temperature))
loss_poly = sigma_poly * 100 * boost / (omega * const.epsilon_0 * eps_m)
loss_fill = sigma_fill * 100 / (omega * const.epsilon_0 * eps_i)
tunnel = (4 * math.sqrt(2 * const.m_e) * (barrier_eV * const.e)**1.5
          / (3 * const.hbar * const.e * E_peak))
strain = 0.5 * const.epsilon_0 * eps_m * E_peak**2 / (modulus_GPa * 1e9)
outer = radius + shell_nm / period_nm
contrast_shell = (eps_i - eps_shell) / (eps_i + eps_shell) * (radius / outer)**2
eps_coated = eps_shell * (1 + contrast_shell) / (1 - contrast_shell)
shift_shell = multipole(eps_coated / eps_m, outer)[0] / ratio_eff - 1
shift_drift = multipole(0.9 * kappa, radius)[0] / ratio_eff - 1
hs_low = eps_m + fraction / (1 / contrast + (1 - fraction) / (2 * eps_m))
hs_high = eps_i + (1 - fraction) / (-1 / contrast + fraction / (2 * eps_i))
assert hs_low <= eps_eff <= hs_high
print(f"peak field / rough breakdown field of {breakdown:.0f} MV/cm: "
      f"{E_peak/1e8/breakdown:.3f}")
print(f"Poole-Frenkel lowering {lowering:.3f} eV (optical permittivity "
      f"{eps_optical:.1f}), conduction times {boost:.1e}")
print(f"conduction loss tangent: polymer {loss_poly:.1e} (zero-field {sigma_poly:.0e} S/cm), "
      f"filler {loss_fill:.1e} ({sigma_fill:.0e} S/cm)")
print(f"tunnelling exponent for a {barrier_eV:.0f} eV barrier: {tunnel:.0f}")
print(f"filler saturation (E/{saturation:.0f} MV/cm)^2: "
      f"{(E_fill/1e8/saturation)**2:.1e}")
print(f"electrostatic strain at {modulus_GPa:.0f} GPa: {strain:.1e}")
print(f"interphase {shell_nm:.0f} nm, permittivity {eps_shell:.0f}: "
      f"shift {100*shift_shell:+.2f} % (dipole-equivalent fibre)")
print(f"filler permittivity 10 % lower: shift {100*shift_drift:+.2f} %")
print(f"permittivity bounds, isotropic cross-section: {hs_low:.4f} to {hs_high:.4f}")
print("no test failed")
```

Output:

```
matrix, filler permittivity: 3.0, 60.0; contrast 20.0
filler fraction 0.30, period 200 nm, fibre diameter 123.6 nm
mean field 0.20 MV/cm, 10 kHz, 300 K
optimal reference permittivity 31.50, worst-case factor 0.9048
15x15 grid: nonzero eigenvalues of A from 3.0000 to 60.0000
  late factor, random start 0.9046; slowest mode of uniform start 0.9048
  error ratio after 600 steps: 1.3e-11 at 0.51 lambda_max, 9.1e+09 at 0.49 lambda_max
  reference = matrix: residual ratio after 10 steps 2.1e+11
laminate, filler 0.20: permittivity 3.70370, harmonic mean 3.70370, factor 0.5429
steps for a drop of 1e-06 on the 45x45 fibre grid:
  contrast   2: factor 0.3333, bound 13, random error 13, uniform residual 9
  contrast   5: factor 0.6667, bound 35, random error 34, uniform residual 24
  contrast  20: factor 0.9048, bound 139, random error 138, uniform residual 89
  contrast 100: factor 0.9802, bound 691, random error 687, uniform residual 397
  contrast 300: factor 0.9934, bound 2073, random error 2058, uniform residual 1120
continuum: effective permittivity 5.2415; main mode lambda 22.721, weight 0.963
  first-step residual factor in the continuum 0.2736
  grid 45: fraction 0.2968, permittivity 5.2349, error -0.13 %
    steps 89, first factor 0.2767, late factor 0.8996, iteration error < 9.5e-11
  grid 135: fraction 0.2994, permittivity 5.2499, error +0.16 %
    steps 83, first factor 0.2762, late factor 0.9000, iteration error < 1.1e-10
  grid 225: fraction 0.3003, permittivity 5.2536, error +0.23 %
    steps 82, first factor 0.2758, late factor 0.9004, iteration error < 1.1e-10
  axis field in the gap / mean field: FFT 2.3175, multipole 2.3116
displacement 0.0928 uC/cm2, polarization 0.0751 uC/cm2
peak polymer field 0.5669 MV/cm, mean filler field 0.0262 MV/cm
peak field / rough breakdown field of 5 MV/cm: 0.113
Poole-Frenkel lowering 0.385 eV (optical permittivity 2.2), conduction times 3.0e+06
conduction loss tangent: polymer 1.8e-03 (zero-field 1e-17 S/cm), filler 3.0e-05 (1e-11 S/cm)
tunnelling exponent for a 1 eV barrier: 120
filler saturation (E/1 MV/cm)^2: 6.9e-04
electrostatic strain at 2 GPa: 2.1e-05
interphase 2 nm, permittivity 6: shift +1.97 % (dipole-equivalent fibre)
filler permittivity 10 % lower: shift -0.65 %
permittivity bounds, isotropic cross-section: 5.2353 to 13.4694
no test failed
```
